# Extrapolating the velocity of one-dimensional nonlinear growth, with a bias test: test program

```python
"""
Flat polynuclear growth (PNG) in one dimension, a solvable nonlinear growth.
Result under test: the mean height (in layers) obeys
    H(t) = 2 t + (m/2) tau + c/tau + O(tau^-3),   tau = (2 t)^(1/3),
so the line through secant rates against the interval mean of t^(-2/3)
has an intercept that tends to the velocity 2 with a bias of order T^(-4/3).
Symbols: t time in units t0 = sqrt(2/(I V)); I nucleation rate per length and
time; V step speed; m mean of the GOE Tracy-Widom law F(s); T first record
time; records are taken at T, 2T, 4T.
"""
from bisect import bisect_left
import numpy as np
from scipy.special import jv, iv, airy

Q = 2.0                      # ratio of successive record times
R = Q ** (1 / 3)


def deepest_nesting(right_ends):
    """Longest chain of nested arcs; arcs are sorted by their left ends."""
    piles = []
    for b in right_ends:
        k = bisect_left(piles, -b)
        if k == len(piles):
            piles.append(-b)
        else:
            piles[k] = -b
    return len(piles)


def matchings(points):
    """All perfect matchings, each a list of arcs sorted by left end."""
    if not points:
        yield []
        return
    first = points[0]
    for k in range(1, len(points)):
        for rest in matchings(points[1:k] + points[k + 1:]):
            yield [(first, points[k])] + rest


def closed_walks(l, steps):
    """Walks of single-coordinate unit steps in x1>...>xl>0, closed."""
    start = tuple(range(l, 0, -1))
    count = {start: 1}
    for _ in range(steps):
        new = {}
        for x, n in count.items():
            for i in range(l):
                for d in (-1, 1):
                    y = x[:i] + (x[i] + d,) + x[i + 1:]
                    if y[-1] > 0 and all(y[k] > y[k + 1] for k in range(l - 1)):
                        new[y] = new.get(y, 0) + n
        count = new
    return count.get(start, 0)


def bessel_determinant(l, table, size):
    j = np.arange(size)
    return np.linalg.det(np.eye(size) - table[2 * l + 2 + j[:, None] + j])


def mean_height(t):
    """Exact mean height as the sum over l of 1 - P(h <= l)."""
    tau = (2 * t) ** (1 / 3)
    low = max(0, int((4 * t - 13 * tau) / 2))
    high = int((4 * t + 14 * tau) / 2) + 8
    table = jv(np.arange(4 * high + 80), 4 * t)
    return low + sum(1 - bessel_determinant(l, table, 2 * (high - l) + 20)
                     for l in range(low, high + 1))


def intercept(h1, h2, h3, T):
    """Straight-line extrapolation of two secant rates to infinite time."""
    t = np.array([T, Q * T, Q * Q * T])
    rates = np.diff([h1, h2, h3]) / np.diff(t)
    x = 3 * np.diff(t ** (1 / 3)) / np.diff(t)
    return (rates[1] * x[0] - rates[0] * x[1]) / (x[0] - x[1])


def bias_factor(p):
    """Bias of the intercept per unit of t^p in H, at T = 1."""
    return (Q ** p - 1) * (Q ** p - R) / ((Q - 1) * (Q - R))


# --- nesting of arcs against walks in a chamber
for n in range(1, 6):
    depths = [deepest_nesting([b for _, b in m])
              for m in matchings(list(range(2 * n)))]
    for l in (1, 2, 3):
        assert sum(d <= l for d in depths) == closed_walks(l, 2 * n)

# --- finite determinant against infinite determinant
for t, l in ((0.7, 1), (1.5, 2), (2.0, 4)):
    i = np.arange(1, l + 1)
    finite = np.exp(-2 * t * t) * np.linalg.det(
        iv(i[:, None] - i, 4 * t) - iv(i[:, None] + i, 4 * t))
    infinite = bessel_determinant(l, jv(np.arange(200), 4 * t), 60)
    assert abs(finite - infinite) < 1e-10

# --- Bessel function near its turning point: error must fall as tau^-5
y = np.linspace(-4, 4, 81)
ai, aip = airy(y)[:2]
errors = []
for tau in (5.0, 10.0):
    approx = (ai - (4 * y * ai + y * y * aip) / (60 * tau ** 2)) / tau
    errors.append(np.max(np.abs(jv(2 * tau ** 3 + tau * y, 2 * tau ** 3) - approx)))
bessel_ratio = errors[0] / errors[1]
assert 26 < bessel_ratio < 38

# --- limit law F, its density, and the first correction G
nodes, weights = np.polynomial.legendre.leggauss(90)
ds = 0.125
s_grid = np.arange(-10, 14 + ds / 2, ds)
density, correction = [], []
for s in s_grid:
    length = 15 - s if s < 7 else 8.0
    u = length * (nodes + 1) / 2
    root = np.sqrt(weights * length / 2)
    ww = root[:, None] * root
    z = s + u[:, None] + u
    A, Ap = airy(z)[:2]
    one_minus = np.eye(u.size) - ww * A
    F = np.linalg.det(one_minus)
    phi = -(4 * z * A + z * z * Ap) / 60
    edge, edge_p = airy(s + u)[:2]
    rhs = np.column_stack([ww * Ap, ww * phi, root * edge])
    sol = np.linalg.solve(one_minus, rhs)
    k = u.size
    density.append(-F * np.trace(sol[:, :k]))
    boundary = airy(s)[1] + (root * edge_p) @ sol[:, -1]
    correction.append(-F * (np.trace(sol[:, k:2 * k]) + boundary / 12))
density, correction = np.array(density), np.array(correction)
assert abs(density.sum() * ds - 1) < 1e-8
m = (s_grid * density).sum() * ds
second = (s_grid ** 2 * density).sum() * ds
c = -0.5 * correction.sum() * ds
assert abs(c - second / 120) < 1e-7

# --- exact mean heights and the expansion coefficients
times = [2.0 ** k for k in range(11)]
H = {t: mean_height(t) for t in times}


def scaled_residual(t):
    tau = (2 * t) ** (1 / 3)
    return (H[t] - 2 * t - m * tau / 2) * tau


c_data = (4 * scaled_residual(256.0) - scaled_residual(32.0)) / 3
assert abs(c_data - c) < 3e-4

# --- the estimator, its bias law and the test for the bias
B = c / 2 ** (1 / 3)
A_third = m / 2 * 2 ** (1 / 3)
v = {T: intercept(H[T], H[2 * T], H[4 * T], T) for T in times[:-2]}
predicted = {T: B * bias_factor(-1 / 3) * T ** (-4 / 3) for T in v}
assert abs((v[256.0] - 2) / predicted[256.0] - 1) < 0.15
exponent = {T: np.log2((v[T] - v[2 * T]) / (v[2 * T] - v[4 * T]))
            for T in (4.0, 16.0, 64.0)}
assert abs(exponent[64.0] - 4 / 3) < 0.16
gain = Q ** (4 / 3)
improved = {T: (gain * v[2 * T] - v[T]) / (gain - 1) for T in (16.0, 64.0, 128.0)}
for T in (64.0, 128.0):
    assert abs(improved[T] - 2) < abs(v[2 * T] - 2)

# --- a clock that starts late by delta
T0, delta = 16.0, 0.1
late = [mean_height(f * T0 + delta) for f in (1, 2, 4)]
v_late = intercept(*late, T0)
shift = v_late - v[T0]
shift_predicted = A_third * delta / 3 * bias_factor(-2 / 3) * T0 ** (-5 / 3)
assert abs(shift / shift_predicted - 1) < 0.05


def ratio_intercept(h1, h2, T):
    """Extrapolation of H/t instead of the rate, from times T and 2T."""
    return (Q ** (2 / 3) * h2 / (Q * T) - h1 / T) / (Q ** (2 / 3) - 1)


# the two latest records are used, at 2T and 4T
ratio_on_time = ratio_intercept(H[2 * T0], H[4 * T0], 2 * T0)
ratio_late = ratio_intercept(late[1], late[2], 2 * T0)
ratio_shift = ratio_late - ratio_on_time
ratio_predicted = 2 * delta / (2 * T0) * (Q ** (-1 / 3) - 1) / (Q ** (2 / 3) - 1)
assert abs(ratio_shift / ratio_predicted - 1) < 0.1
assert abs(ratio_late - 2) > abs(v_late - 2)

# --- direct simulation: Poisson nucleations seen from one column
rng = np.random.default_rng(7)
runs, sim_times = 6000, (2.0, 4.0, 8.0)
heights = np.zeros((runs, 3))
for r in range(runs):
    count = rng.poisson(2 * sim_times[-1] ** 2)
    arcs = np.sort(rng.uniform(-sim_times[-1], sim_times[-1], (count, 2)), axis=1)
    arcs = arcs[np.argsort(arcs[:, 0])]
    for k, t in enumerate(sim_times):
        inside = (arcs[:, 0] > -t) & (arcs[:, 1] < t)
        heights[r, k] = deepest_nesting(arcs[inside, 1].tolist())
sim_mean = heights.mean(axis=0)
sim_error = heights.std(axis=0, ddof=1) / np.sqrt(runs)
for k, t in enumerate(sim_times):
    assert abs(sim_mean[k] - H[t]) < 4.5 * sim_error[k]
v_runs = np.array([intercept(*h, sim_times[0]) for h in heights])
scatter = v_runs.std(ddof=1)
columns = (scatter / (v[2.0] - 2)) ** 2

# --- example in laboratory units
layer, speed, nucleation = 0.25, 10.0, 0.002     # nm, nm/s, 1/(nm s)
nucleus, strip = 0.25, 5.0                       # nm, nm
t0 = np.sqrt(2 / (nucleation * speed))
unit = layer / t0                                # nm/s per (layer per t0)
last_rate = (H[4 * T0] - H[2 * T0]) / (2 * T0)

print(f"GOE mean m = {m:.6f}, second moment = {second:.6f} (no unit)")
print(f"c from trace formula = {c:.7f}, second moment/120 = {second/120:.7f}")
print(f"c from exact mean heights = {c_data:.6f}")
print(f"rate coefficient a = {A_third/3:.6f}, B = {B:.6f} (layers, t0 units)")
print(f"bias factor g(-1/3) = {bias_factor(-1/3):.5f}, g(-2/3) = {bias_factor(-2/3):.5f}")
print(f"Bessel error ratio on doubling tau = {bessel_ratio:.2f} (2^5 = {2**5})")
print("T [t0], H(T) [layers], intercept [layers/t0], its bias, leading-law bias")
for T in v:
    print(f"{T:5.0f} {H[T]:12.6f} {v[T]:.8f} {v[T]-2:+.3e} {predicted[T]:+.3e}")
for T in exponent:
    print(f"bias exponent from T = {T:.0f}, {2*T:.0f}, {4*T:.0f} t0: {exponent[T]:.4f}")
for T in improved:
    print(f"Richardson value from T = {T:.0f}, {2*T:.0f} t0: bias {improved[T]-2:+.3e} layers/t0")
for k, t in enumerate(sim_times):
    print(f"simulated H({t:.0f} t0) = {sim_mean[k]:.4f} +- {sim_error[k]:.4f}, exact {H[t]:.4f} layers")
print(f"simulation: {runs} independent columns")
print(f"scatter of intercept per column, T = 2 t0: {scatter:.4f} layers/t0")
print(f"columns at which noise equals bias, T = 2 t0: {columns:.2e}")
print(f"layer {layer} nm, step speed {speed} nm/s, nucleation {nucleation} /(nm s)")
print(f"t0 = {t0:.3f} s, length V t0 = {speed*t0:.1f} nm")
print(f"record times = {T0*t0:.0f}, {2*T0*t0:.0f}, {4*T0*t0:.0f} s")
print(f"mean thickness at records = {H[T0]*layer:.5f}, {H[2*T0]*layer:.5f}, {H[4*T0]*layer:.5f} nm")
print(f"true velocity = {2*unit:.6f} nm/s = {2*unit*3600:.2f} nm/h")
print(f"last secant rate = {last_rate*unit:.7f} nm/s, relative error {last_rate/2-1:+.3e}")
print(f"extrapolated velocity = {v[T0]*unit:.8f} nm/s, relative bias {v[T0]/2-1:+.3e}")
print(f"clock late by {delta*t0:.2f} s: intercept relative bias {v_late/2-1:+.3e}")
print(f"  shift of intercept {shift:+.3e}, predicted {shift_predicted:+.3e} layers/t0")
print(f"H/t extrapolation: relative bias on time {ratio_on_time/2-1:+.3e}, late {ratio_late/2-1:+.3e}")
print(f"  shift of H/t value {ratio_shift:+.3e}, predicted {ratio_predicted:+.3e} layers/t0")
print(f"strip length needed by light cone = {2*speed*4*T0*t0/1000:.2f} um")
print(f"neglected nucleus width {nucleus} nm: direct relative gain about {nucleation*nucleus*t0/2:.2e}")
print(f"neglected strip crossing, width {strip} nm: crossing time/t0 = {strip/speed/t0:.3f}")
print("every check passed")
```

It prints:

```
GOE mean m = -1.206534, second moment = 3.063504 (no unit)
c from trace formula = 0.0255292, second moment/120 = 0.0255292
c from exact mean heights = 0.025529
rate coefficient a = -0.253356, B = 0.020263 (layers, t0 units)
bias factor g(-1/3) = 0.12996, g(-2/3) = 0.31498
Bessel error ratio on doubling tau = 32.53 (2^5 = 32)
T [t0], H(T) [layers], intercept [layers/t0], its bias, leading-law bias
    1     1.262061 2.00373655 +3.737e-03 +2.633e-03
    2     3.059322 2.00127900 +1.279e-03 +1.045e-03
    4     6.806652 2.00047052 +4.705e-04 +4.147e-04
    8    14.490201 2.00017813 +1.781e-04 +1.646e-04
   16    30.092891 2.00006864 +6.864e-05 +6.531e-05
   32    61.593366 2.00002674 +2.674e-05 +2.592e-05
   64   124.964817 2.00001049 +1.049e-05 +1.029e-05
  128   252.173528 2.00000413 +4.133e-06 +4.082e-06
  256   507.177063 2.00000163 +1.633e-06 +1.620e-06
bias exponent from T = 4, 8, 16 t0: 1.4170
bias exponent from T = 16, 32, 64 t0: 1.3663
bias exponent from T = 64, 128, 256 t0: 1.3464
Richardson value from T = 16, 32 t0: bias -8.260e-07 layers/t0
Richardson value from T = 64, 128 t0: bias -4.999e-08 layers/t0
Richardson value from T = 128, 256 t0: bias -1.240e-08 layers/t0
simulated H(2 t0) = 3.0358 +- 0.0126, exact 3.0593 layers
simulated H(4 t0) = 6.7830 +- 0.0161, exact 6.8067 layers
simulated H(8 t0) = 14.5032 +- 0.0206, exact 14.4902 layers
simulation: 6000 independent columns
scatter of intercept per column, T = 2 t0: 1.6433 layers/t0
columns at which noise equals bias, T = 2 t0: 1.65e+06
layer 0.25 nm, step speed 10.0 nm/s, nucleation 0.002 /(nm s)
t0 = 10.000 s, length V t0 = 100.0 nm
record times = 160, 320, 640 s
mean thickness at records = 7.52322, 15.39834, 31.24120 nm
true velocity = 0.050000 nm/s = 180.00 nm/h
last secant rate = 0.0495089 nm/s, relative error -9.821e-03
extrapolated velocity = 0.05000172 nm/s, relative bias +3.432e-05
clock late by 1.00 s: intercept relative bias -5.116e-06
  shift of intercept -7.887e-05, predicted -7.855e-05 layers/t0
H/t extrapolation: relative bias on time -6.364e-05, late -1.128e-03
  shift of H/t value -2.128e-03, predicted -2.195e-03 layers/t0
strip length needed by light cone = 12.80 um
neglected nucleus width 0.25 nm: direct relative gain about 2.50e-03
neglected strip crossing, width 5.0 nm: crossing time/t0 = 0.050
every check passed
```
